# Misfit-dislocation spacing from the measured relaxation of a SiGe film

## Problem

A film of Si$_{0.8}$Ge$_{0.2}$, 150 nm thick, lies on a thick (001) silicon substrate. X-ray diffraction gives its relaxation as ten percent. Misfit dislocations of the 60-degree type lie at the interface in two equally dense arrays, one along $[110]$ and one along $[1\bar10]$. What is the mean spacing of the lines in each array?

Let $a_s$ be the lattice parameter of the substrate, $a_f$ that of the free, unstrained alloy, and $a_\parallel$ that of the film in the plane of the interface. Misfit and relaxation are defined by

$$f=\frac{a_f-a_s}{a_s},\qquad R=\frac{a_\parallel-a_s}{a_f-a_s}.$$

A fully strained film has $R=0$, a fully relaxed one $R=1$. Take $a_s=0.54310$ nm, the rough value $a_{\rm Ge}=0.5658$ nm, and Vegard's law, which makes the alloy parameter linear in the germanium fraction $x$.

## A tempting solution

Vegard's law gives $a_f=a_s+x(a_{\rm Ge}-a_s)=0.54764$ nm, so

$$f=\frac{x(a_{\rm Ge}-a_s)}{a_s}=0.008359 .$$

The relieved strain is $Rf=8.359\times10^{-4}$. The Burgers vector is of the type $\tfrac a2\langle101\rangle$, with length $b=a_s/\sqrt2=0.3840$ nm. A dislocation displaces the film by one Burgers vector relative to the substrate. If there is one dislocation per length $p$, the strain is $b/p$, and therefore

$$p=\frac{b}{Rf}=\frac{0.3840\ \text{nm}}{8.359\times10^{-4}}\approx 459\ \text{nm}.$$

## Where it fails

The misfit and the relieved strain are right. The fault is in the step "the strain is $b/p$". The displacement is a vector, and only its component in the interface plane, perpendicular to the dislocation line, stretches the film across the array.

Take a line along $\mathbf l=[1\bar10]/\sqrt2$. The in-plane direction normal to it is $\mathbf m=[110]/\sqrt2$, and the interface normal is $\mathbf n=[001]$. For $\mathbf b=\tfrac{a_s}{2}[101]$ the three components are

$$\mathbf b\cdot\mathbf l=\frac{a_s}{2\sqrt2},\qquad
\mathbf b\cdot\mathbf m=\frac{a_s}{2\sqrt2},\qquad
\mathbf b\cdot\mathbf n=\frac{a_s}{2}.$$

Their squares add to $a_s^2(\tfrac18+\tfrac18+\tfrac14)=a_s^2/2=b^2$, as they must. The first is the screw component. Its ratio to $b$ is $\tfrac12$, the cosine of 60 degrees, which gives the dislocation its name. The second,

$$b_e=\frac{a_s}{2\sqrt2}=\frac b2=0.1920\ \text{nm},$$

is the in-plane edge component, and it relieves the misfit. The third, $b_n=0.2716$ nm, is normal to the interface and can tilt the film but not stretch it. The tempting solution thus credits each line with twice the strain it relieves, and finds half as many lines as are needed.

The whole Burgers vector would be the right length for a pure edge dislocation, $\mathbf b=\tfrac{a_s}{2}[110]$, on the same line. That vector and the line span the (001) plane, which is not a $\{111\}$ glide plane. The 60-degree vector above does share a glide plane with its line: both $[1\bar10]$ and $[101]$ are perpendicular to $[11\bar1]$. It can therefore reach the interface by glide.

## The right solution

**Relieved strain.** Solving the definition of $R$ for the film parameter gives

$$a_\parallel=a_s+R(a_f-a_s)=a_s(1+Rf)\equiv a_s(1+\delta),$$

with $\delta=Rf=8.359\times10^{-4}$. This strain is measured from the substrate lattice, not from the free film.

**What one array does.** For lines along $[1\bar10]$, four 60-degree Burgers vectors have the relieving sign of $\mathbf b\cdot\mathbf m$:

$$\tfrac{a_s}{2}[101],\quad \tfrac{a_s}{2}[10\bar1],\quad \tfrac{a_s}{2}[011],\quad \tfrac{a_s}{2}[01\bar1].$$

Assume that they occur equally often. Their mean is $\tfrac{a_s}{4}[110]=b_e\mathbf m$, because the screw and normal components cancel in pairs. A vector $\mathbf r$ in the interface crosses $(\mathbf m\cdot\mathbf r)/p$ lines, so the film is displaced relative to the substrate by $b_e\mathbf m(\mathbf m\cdot\mathbf r)/p$. The mean distortion due to this array is the coefficient of $\mathbf r$,

$$\boldsymbol\beta_1=\frac{b_e}{p}\,\mathbf m\otimes\mathbf m .$$

It stretches the film perpendicular to the lines and does nothing along them.

**What two arrays do.** The second array has its in-plane normal along $\mathbf l$. With equal spacing,

$$\boldsymbol\beta_1+\boldsymbol\beta_2=\frac{b_e}{p}\left(\mathbf m\otimes\mathbf m+\mathbf l\otimes\mathbf l\right)=\frac{b_e}{p}\,\mathbf 1_\parallel ,$$

where $\mathbf 1_\parallel$ is the identity in the plane. The strain is the same in every in-plane direction, and each array supplies the full $\delta$ along its own normal. It would be a second error to divide $\delta$ between the arrays.

**Counting planes.** The relation $b_e/p=\delta$ holds to first order in the strain. A count of lattice planes removes that restriction. The component $b_e$ equals the spacing of the (220) planes,

$$d=\frac{a_s}{\sqrt{2^2+2^2}}=\frac{a_s}{2\sqrt2},$$

so each dislocation ends one such plane. The film has the larger spacing, $d_\parallel=d(1+\delta)$, and hence fewer planes. Over one dislocation spacing the substrate has one plane more than the film:

$$\frac pd-\frac p{d_\parallel}=1 .$$

Putting the left side over a common denominator gives $p(d_\parallel-d)/(d\,d_\parallel)=1$. With $d_\parallel-d=d\,\delta$,

$$p=\frac{d\,d_\parallel}{d_\parallel-d}=\frac{d(1+Rf)}{Rf}.$$

The numbers are

$$p=\frac{0.1920\ \text{nm}\times1.000836}{8.359\times10^{-4}}\approx 230\ \text{nm}$$

in each of the two arrays. The first-order form $b_e/(Rf)$ differs from this by 0.2 nm. An explicit count over 2 mm, made with the unrounded $a_s=0.5431020511$ nm (also used for the peak positions and lattice parameters given to many digits below), finds 10415822 substrate planes and 10407123 film planes. The difference, 8699, is the number of dislocations, and $2\times10^6\ \text{nm}/8699=229.9$ nm.

Each array has $1/p=4.35$ lines per micrometre. The two together have a line length per area of $2/p=8.7\times10^4$ cm$^{-1}$.

**Limits.** As $R\to0$ the spacing grows without bound, as it should for a film without dislocations. For $R=1$ the same formula gives $0.1920\times1.008359/0.008359\approx23$ nm. If one array were missing, the film would relax in one direction only. A quoted ten percent that was the average over the two directions would then mean a strain $2\delta$ across the remaining array, and a spacing of about 115 nm. Equal density is thus a condition of the answer. It can be examined by measuring the two $\langle110\rangle$ azimuths separately.

## The spacing read directly from the diffraction map

The relaxation can be found from an asymmetric reflection such as 224. Its in-plane wave vector is

$$q_\parallel=\frac{2\pi\sqrt{2^2+2^2}}{a}=\frac{2\pi}{d},$$

with $a$ the in-plane lattice parameter. The separation of the substrate and film peaks along this direction is therefore

$$\Delta q_\parallel=2\pi\left(\frac1d-\frac1{d_\parallel}\right)=\frac{2\pi}{p},$$

where the last step is the plane count divided by $p$. Here the peaks lie at 32.7223 and 32.6949 nm$^{-1}$. Their separation, before rounding of the two positions, is 0.02733 nm$^{-1}$, and $2\pi/0.02733=229.9$ nm. Neither the composition nor Vegard's law enters, but the dislocation type does: the relation counts one (220) plane per line, as for 60-degree dislocations. The tempting answer of 459 nm would require half this separation.

To express the result as a relaxation one also needs $a_f$. It follows from the two measured lattice parameters of the film, $a_\parallel$ and $a_\perp$ (along the normal), and the composition enters only through the elastic constants. The film is free to expand along its normal, so the normal stress vanishes. With strains measured from the free alloy and elastic constants $C_{11}$ and $C_{12}$,

$$0=C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel
\quad\Longrightarrow\quad \varepsilon_\perp=-k\,\varepsilon_\parallel,\qquad k=\frac{2C_{12}}{C_{11}} .$$

Inserting $\varepsilon_\perp=(a_\perp-a_f)/a_f$ and $\varepsilon_\parallel=(a_\parallel-a_f)/a_f$ gives $a_\perp-a_f=-k(a_\parallel-a_f)$, and hence

$$a_f=\frac{a_\perp+k\,a_\parallel}{1+k}.$$

The rough constants $C_{11}=158.6$ GPa and $C_{12}=60.8$ GPa give $k=0.767$. With $a_\parallel=0.543556$ nm and $a_\perp=0.550774$ nm, the formula returns $a_f=0.54764$ nm and $R=0.10$.

## Which point of the film peak to use

Between dislocations the film is strained unevenly, so its peak has a width. The mean spacing belongs to the centroid of that peak. To see this, let $U(x)$ be the displacement of the film planes relative to the substrate lattice. It rises by $d$ at each dislocation, smoothly over a distance set by the film thickness. With $Q=2\pi/d$ and $\kappa$ the in-plane wave vector measured from the substrate peak, the scattered amplitude is the Fourier transform of $\psi(x)=e^{-iQU(x)}$. Consider $N$ dislocations in a periodic length $L$. Since $|\psi|=1$, Parseval's theorem gives the first moment of the intensity as

$$\langle\kappa\rangle=\frac1L\int_0^L\psi^*\left(-i\frac{d\psi}{dx}\right)dx
=-\frac QL\int_0^L\frac{dU}{dx}\,dx=-\frac{QNd}{L}=-\frac{2\pi}{p}.$$

The regularity of the array has dropped out. In the 224 reflection a normal displacement $W(x)$ of the film adds $-q_\perp W$ to the phase of $\psi$, and hence $-q_\perp$ times the mean slope of $W$ to the first moment. This leaves the centroid in place if the film has no mean tilt, but it can change the shape of the peak greatly, skewing it and moving weight into its tails: the normal step at each line changes the phase by $q_\perp b_n\approx2\times2\pi$, about twice the change due to the in-plane step. The spectra below omit it, so their widths are not those of a real 224 peak. The position of the tallest point has no such property. Spectra of 400 dislocations were computed with a model strain profile, a Lorentzian around each line with a half-width equal to the film thickness. The model uses this one profile for the whole film, whereas in a real film the steps are sharper near the interface. The centroid rule then applies to the intensity integrated along the normal direction. The spectra illustrate that rule and do not predict measured peak shapes:

- Regular array, 150 nm film: centroid and tallest peak both shift by 0.02733 nm$^{-1}$, and the rms width is 0.00064 nm$^{-1}$.
- One random array, same film: the centroid shift is again 0.02733 nm$^{-1}$, but the rms width is 0.0139 nm$^{-1}$, half the shift. The tallest point of this one spectrum is shifted by 0.0172 nm$^{-1}$, which would be read as a spacing of about 365 nm. That number is partly an accident of the array: the computed spectrum is fully coherent and therefore speckled, and another random array would have its tallest point elsewhere. Part of the shortfall is systematic, however. The peak of a random array is skewed, and averaged over many arrays its maximum lies near 0.022 nm$^{-1}$, which would be read as about 280 nm.
- Regular array, 15 nm film at the same spacing: the centroid is unchanged, while the tallest peak in this model has not moved from the fully strained position. Whether it moves at this thickness depends on the strain profile assumed.

The last case can be understood from its limit. If $U$ is a staircase with sharp steps of height $d$, then $QU$ changes by $2\pi$ at each step and $\psi=1$ on every tread. The intensity then gathers at $\kappa=0$. As the steps sharpen, the first moment is carried by weak, distant tails, which a measurement may lose in the background. The centroid is therefore hard to measure when the film is much thinner than the spacing. A thicker film does not remove the difficulty. For the 150 nm film with a random array, the isotropic elastic field under a free surface, normal displacements included, gives a strongly skewed 224 peak. A centroid taken within $\pm0.05$ nm$^{-1}$ then corresponds to more than 300 nm, and a window of about $\pm0.2$ nm$^{-1}$, seven times the shift, is needed to come within roughly five percent of 230 nm.

## Tilt can exceed the signal

The normal components were assumed to cancel. Suppose instead that all of them in one array have the same sign. The film then rises by $b_n$ relative to the substrate over each length $p$, which is a tilt of

$$\theta=\frac{b_n}{p}=\frac{0.2716}{229.9}=1.18\times10^{-3}\ \text{rad}=0.068^\circ .$$

Summing the isotropic elastic fields of a long array gives the same rotation between the two sides, $1.181\times10^{-3}$ rad. The corresponding sum for the edge components gives a strain difference of $8.35\times10^{-4}$, in agreement with $b_e/p$.

The tilt turns the film's wave vector and changes its in-plane part by about $q_\perp\theta=45.63\times1.181\times10^{-3}\approx0.054$ nm$^{-1}$. This is twice the separation to be measured. Depending on its sign, a single map would show a relaxation about three times too large, or a film apparently compressed below the substrate parameter.

Two maps at opposite azimuths remove the effect. Their in-plane coordinates are

$$q_+=q_\parallel\cos\theta+q_\perp\sin\theta,\qquad q_-=-q_\parallel\cos\theta+q_\perp\sin\theta,$$

so that $(q_+-q_-)/2=q_\parallel\cos\theta$. What remains is of second order in $\theta$: the separation becomes 0.02735 instead of 0.02733 nm$^{-1}$.

## How firm the number is

A 150 nm film with twenty percent germanium is far thicker than the equilibrium critical thickness, which is roughly 10 nm by the usual force-balance estimate. At equilibrium it would be mostly relaxed. A relaxation of ten percent is therefore plausible only for a metastable film, in which the formation or motion of dislocations was too slow during growth. The material constants used here are also rough. The largest questions are these.

**Alloy law.** The lattice parameter of SiGe lies somewhat below Vegard's line. Subtracting $0.0027\,x(1-x)$ nm, a rough description of this bowing, lowers the misfit to 0.00756. At fixed $R=0.10$ the spacing is then 254 nm. The answer of 230 nm thus belongs to Vegard's law. If $R$ was found from $a_\parallel$ and an assumed composition, the same alloy law must be used in converting it back. If $a_\parallel$ is held fixed instead, the spacing stays at 230 nm and the relaxation is renamed 11 percent.

**Measurement.** With $x$ held fixed, $R=0.09$ gives 255 nm and $R=0.11$ gives 209 nm. With $R$ held fixed, $x=0.19$ gives 242 nm and $x=0.21$ gives 219 nm. Since $\Delta q_\parallel/q_\parallel=8.35\times10^{-4}$, a spacing good to ten percent needs the peak separation to about $8\times10^{-5}$ of $q_\parallel$.

**Dislocation type.** A pure edge dislocation relieves $2b_e$. If one line in ten is of that type, the mean relief per line is $0.9b_e+0.1\times2b_e=1.1b_e$, and the spacing rises to 253 nm.

**Temperature.** If no dislocations move or form during cooling, their number per substrate plane is fixed, and so is $a_\parallel/a_s$. The misfit does change, because the alloy contracts more than silicon. With rough mean expansion coefficients of $3.6\times10^{-6}$ K$^{-1}$ for Si and $6.7\times10^{-6}$ K$^{-1}$ for Ge, mixed linearly, the misfit at a growth temperature of 550 °C is larger than at 20 °C by

$$0.2\times3.1\times10^{-6}\times530\approx3.3\times10^{-4}.$$

The same dislocations then correspond to $R=0.096$ at growth and 0.10 at room temperature. If the ten percent referred to the growth temperature, the spacing would be 221 nm.

A real array can be bunched, with wide gaps between groups of lines. The 230 nm is then still the mean, length divided by number of lines, but it need not be a gap that a microscope image shows frequently. The numerical output lists the values used here.

## Calculated quantities

```
Si lattice parameter: 0.54310 nm
Ge lattice parameter (rough): 0.5658 nm
Ge fraction x: 0.20;  relaxation R: 0.10
free alloy lattice parameter, Vegard: 0.54764 nm
misfit f: 0.008359;  relieved strain R f: 8.3586e-04
Burgers vector length: 0.3840 nm
components: edge 0.1920, screw 0.1920, normal 0.2716 nm
spacing in each array, exact formula: 229.9 nm
spacing, leading form b_edge/(R f): 229.7 nm
spacing from counted planes over 2 mm: 229.9 nm
planes counted: substrate 10415822, film 10407123
line density per array: 4.35 per micrometre
total line length per area, both arrays: 8.699e+04 cm^-1
wrong spacing using whole Burgers vector: 459.4 nm
elastic sum, strain jump: 8.3510e-04
elastic constants (rough): C11 158.6, C12 60.8 GPa; 2C12/C11 0.7667
film a_par: 0.543556 nm;  a_perp: 0.550774 nm
substrate 224: q_par 32.7223, q_perp 46.2763 nm^-1
film 224: q_par 32.6949, q_perp 45.6317 nm^-1
in-plane peak separation: 0.02733 nm^-1; relative 8.352e-04
R recovered from film peak: 0.10000
spacing for R = 0.09 and 0.11: 255.4, 209.0 nm
spacing for x = 0.19 and 0.21 at R = 0.10: 242.0, 219.0 nm
bowing parameter (rough): 0.0027 nm; misfit with bowing: 0.007563
spacing with bowing at R = 0.10: 254.1 nm
R with bowing at the same a_par: 0.1105
mean expansion (rough): Si 3.6e-06, Ge 6.7e-06 K^-1
growth at 550 C, measured at 20 C
misfit at growth: 0.008687; R at growth, same dislocations: 0.0962
spacing if R = 0.10 held at growth instead: 221.2 nm
spacing with 10% pure-edge dislocations: 252.9 nm
one-signed tilt: 1.181e-03 rad = 0.0677 degree
elastic sum, tilt jump: 1.181e-03 rad
shift of one 224 peak by that tilt: 0.05387 nm^-1
separation after averaging two azimuths: 0.02735 nm^-1
film thickness: 150 nm; dislocations in spectrum: 400
regular array: centroid shift 0.02733, rms width 0.00064 nm^-1
random array: centroid shift 0.02733, rms width 0.01393 nm^-1
random array: tallest-peak shift 0.01722 nm^-1
regular, 15 nm film: centroid shift 0.02733, tallest-peak shift 0.00000 nm^-1
```
